# Unequal electrode screening and built-in potential in a ferroelectric capacitor: verification in Python

```python
"""Result under test: a ferroelectric film between two linearly screening
electrodes has G(P) = G(-P) even if the screening lengths differ, whereas a
built-in potential Vbi gives G(P) - G(-P) = -2 P Vbi d / (d + eps_b lam).

P: polarization along +z (electrode 1 to electrode 2); d: film thickness;
eps_b: background permittivity; lam = l1/e1 + l2/e2, with l the screening
length and e the relative permittivity of an electrode; D: displacement in
the film; G: energy per area at fixed voltage. SI units inside the program.
Landau energy density: -a P^2/2 + b P^4/4.
"""
import numpy as np
from scipy.constants import epsilon_0 as eps0, e as qe, m_e, hbar, k as kB
from scipy.linalg import solve_banded
from scipy.optimize import brentq

nm = 1e-9
# Model inputs, not data for real materials. Landau a is two to three times
# published values for strained barium titanate. Electrode 2 ("noble") has nearly
# four times the electron density of silver or gold.
d, eps_b = 10 * nm, 10.0
P0, a = 0.30, 1.5e9
b = a / P0**2
oxide = (0.10 * nm, 5.0, 1.0)     # screening length, permittivity, Fermi energy/e
noble = (0.05 * nm, 5.0, 3.0)
B1, B2 = 1.0, 1.3                 # uncharged-electrode barriers, eV
Vbi = B2 - B1
T = 300.0
breakdown = 4e8                   # rough breakdown field, V/m
wall_energy, eps_inplane = 0.010, 100.0   # rough domain-wall and in-plane values


def landau(P):
    return d * (-a * P**2 / 2 + b * P**4 / 4)


def solve_capacitor(pol, voltage, el1=oxide, el2=noble, n_el=3000, n_f=60):
    """Finite-volume screened Poisson equation; pol is a number or cell array."""
    (l1, e1, _), (l2, e2, _) = el1, el2
    h = np.r_[np.full(n_el, 25 * l1 / n_el), np.full(n_f, d / n_f),
              np.full(n_el, 25 * l2 / n_el)]
    eps = np.r_[np.full(n_el, e1), np.full(n_f, eps_b), np.full(n_el, e2)]
    screen = np.r_[np.full(n_el, e1 / l1**2), np.zeros(n_f),
                   np.full(n_el, e2 / l2**2)]
    P = np.r_[np.zeros(n_el), np.zeros(n_f) + pol, np.zeros(n_el)]
    s = eps0 * 0.5 * (np.r_[0, screen * h] + np.r_[screen * h, 0])
    ref = np.zeros(len(s))
    ref[:n_el + 1] = voltage      # neutral-bulk potential of electrode 1
    g = eps0 * eps / h
    bands = np.zeros((3, len(s)))
    bands[0, 1:] = -g
    bands[1] = np.r_[0, g] + np.r_[g, 0] + s
    bands[2, :-1] = -g
    phi = solve_banded((1, 1), bands, s * ref + np.r_[0, P] - np.r_[P, 0])
    field_energy = 0.5 * g * np.diff(phi)**2
    compression = 0.5 * s * (phi - ref)**2
    i, j = n_el, n_el + n_f
    charge1 = -np.sum((s * (phi - ref))[:i + 1])
    f1, c1 = field_energy[:i].sum(), compression[:i + 1].sum()
    f2, c2 = field_energy[j:].sum(), compression[j:].sum()
    return dict(G=field_energy.sum() + compression.sum() - charge1 * voltage,
                D=charge1, E=(phi[i] - phi[j]) / d, f1=f1, c1=c1,
                W1=f1 + c1, W2=f2 + c2,
                mean_barrier=-(phi[i] - ref[i] + phi[j]) / 2)


def lam_of(el):
    return el[0] / el[1]


def electro_formula(P, V, lam):
    L = d + eps_b * lam
    return (P**2 * lam * d / (2 * eps0) - P * V * d - eps0 * eps_b * V**2 / 2) / L


lam1, lam2 = lam_of(oxide), lam_of(noble)
lam = lam1 + lam2
L = d + eps_b * lam
a_eff = a - lam / (eps0 * L)
Pr = np.sqrt(a_eff / b)

# Energies against the field solution, for several electrode pairs
extreme = (0.30 * nm, 4.0, 1.0)
for el1, el2 in [(oxide, noble), (noble, oxide), (oxide, oxide), (extreme, noble)]:
    total = lam_of(el1) + lam_of(el2)
    for V in (0.0, Vbi):
        G = [solve_capacitor(sg * Pr, V, el1, el2)["G"] for sg in (1, -1)]
        for sg, value in zip((1, -1), G):
            ref_value = electro_formula(sg * Pr, V, total)
            assert abs(value - ref_value) < 2e-4 * abs(ref_value) + 1e-6
        odd = -2 * Pr * V * d / (d + eps_b * total)
        assert abs(G[0] - G[1] - odd) < 1e-4 * abs(odd) + 1e-9

# Each electrode stores the same energy for both signs of P
plus, minus = solve_capacitor(Pr, 0.0), solve_capacitor(-Pr, 0.0)
D0 = Pr * d / L
assert abs(plus["D"] / D0 - 1) < 1e-4
assert abs(plus["E"] / (-Pr * lam / (eps0 * L)) - 1) < 1e-4
for state in (plus, minus):
    assert abs(state["W1"] / (D0**2 * lam1 / (2 * eps0)) - 1) < 2e-4
    assert abs(state["W2"] / (D0**2 * lam2 / (2 * eps0)) - 1) < 2e-4
assert abs(plus["f1"] / plus["c1"] - 1) < 1e-3
barrier_change = plus["mean_barrier"] - minus["mean_barrier"]
assert abs(barrier_change / (D0 * (lam1 - lam2) / eps0) - 1) < 1e-3

# Nonuniform polarization without mirror symmetry: only its mean is biased
x = (np.arange(60) + 0.5) / 60
profile = Pr * (0.3 + 0.8 * x**2 - 0.4 * np.sin(5 * x))
for V in (0.0, Vbi):
    diff = solve_capacitor(profile, V)["G"] - solve_capacitor(-profile, V)["G"]
    odd = -2 * profile.mean() * V * d / L
    assert abs(diff - odd) < 1e-4 * abs(odd) + 1e-9

# Relaxed wells with the built-in potential
roots = np.sort(np.roots([b, 0, -a_eff, -Vbi / L]).real)
P_minus, P_plus = roots[0], roots[2]
well = {}
for P in (P_plus, P_minus):
    sol = solve_capacitor(P, Vbi)
    assert abs((-a * P + b * P**3) - sol["E"]) < 1e-3 * abs(sol["E"])
    well[P] = landau(P) + sol["G"]
well_difference = well[P_plus] - well[P_minus]
simple_difference = -2 * Pr * Vbi * d / L
assert abs(well_difference / simple_difference - 1) < 0.01

# Follow the hysteresis loop, with film fields taken from the field solution
E_per_P = solve_capacitor(1.0, 0.0)["E"]
E_per_V = solve_capacitor(0.0, 1.0)["E"]


def follow_loop(built_in, amplitude=2.0, step=0.002):
    down = np.arange(amplitude, -amplitude - step / 2, -step)
    P, switches, largest = P0, [], 0.0
    for V in np.r_[down, down[::-1]]:
        drive = E_per_V * (V + built_in)
        r = np.roots([b, 0, -(a + E_per_P), -drive])
        r = r[abs(r.imag) < 1e-7].real
        r = r[3 * b * r**2 > a + E_per_P]
        new = r[np.argmin(abs(r - P))]
        if new * P < 0:
            switches.append(V)
        P = new
        largest = max(largest, abs(E_per_P * P + drive))
    return switches[0], switches[1], largest


Vc = L * 2 / (3 * np.sqrt(3)) * a_eff**1.5 / np.sqrt(b)
loop_free, loop_biased = follow_loop(0.0), follow_loop(Vbi)
for loop, bias in ((loop_free, 0.0), (loop_biased, Vbi)):
    assert abs(loop[0] - (-bias - Vc)) < 0.004   # two voltage steps
    assert abs(loop[1] - (-bias + Vc)) < 0.004


# Nonlinear Thomas-Fermi screening: the preference outside the linear model
def surface_potential(charge, el):
    l, e_r, U = el
    rho0 = 2 * eps0 * e_r * U / (3 * l**2)
    target = charge**2 / (2 * eps0 * e_r * rho0 * U)
    lo, hi = (-1.0, 0.0) if charge > 0 else (0.0, 5.0)
    return U * brentq(lambda u: 0.4 * ((1 + u)**2.5 - 1) - u - target,
                      lo, hi, xtol=1e-15, rtol=1e-14)


nodes, weights = np.polynomial.legendre.leggauss(16)


def charging_energy(charge, el):
    q = charge * (nodes + 1) / 2
    return -charge / 2 * sum(w * surface_potential(c, el)
                             for w, c in zip(weights, q))


def nonlinear_energy(P, el1, el2):
    def balance(D):
        return ((D - P) * d / (eps0 * eps_b) + surface_potential(-D, el2)
                - surface_potential(D, el1))
    D = brentq(balance, min(P, P / 2), max(P, P / 2), xtol=1e-15, rtol=1e-14)
    return ((D - P)**2 * d / (2 * eps0 * eps_b) + charging_energy(D, el1)
            + charging_energy(-D, el2))


def nonlinear_difference(P, el1=oxide, el2=noble):
    return nonlinear_energy(P, el1, el2) - nonlinear_energy(-P, el1, el2)


def cubic_law(P):
    D = P * d / L
    return D**3 / (18 * eps0**2) * (lam1**2 / oxide[2] - lam2**2 / noble[2])


assert abs(nonlinear_difference(0.1 * Pr) / cubic_law(0.1 * Pr) - 1) < 0.01
assert abs(nonlinear_difference(Pr, oxide, oxide)) < 1e-9
nl_diff = nonlinear_difference(Pr)
assert nl_diff > 0               # depleting the poorer electrode costs more
nl_voltage = nl_diff * L / (2 * Pr * d)


# Stripe domains of rigid polarization +-Pr between the same electrodes
def mode_response(k):
    A1 = eps0 * oxide[1] * np.sqrt(k**2 + oxide[0]**-2)
    A2 = eps0 * noble[1] * np.sqrt(k**2 + noble[0]**-2)
    kap = k * np.sqrt(eps_inplane / eps_b)
    g = eps0 * eps_b * kap
    return ((A1 + A2 + 2 * g * np.tanh(kap * d / 2))
            / (A1 * A2 + (A1 + A2) * g / np.tanh(kap * d) + g**2))


single = electro_formula(Pr, 0.0, lam)
assert abs(mode_response(1e3) * Pr**2 / 2 / single - 1) < 1e-4
odd_n = np.arange(1, 400, 2)
widths = np.geomspace(1, 100, 200) * nm
stripe = np.array([np.sum((4 * Pr / (np.pi * odd_n))**2 / 4
                          * mode_response(odd_n * np.pi / w))
                   + wall_energy * d / w for w in widths])
best = np.argmin(stripe)


# Barriers and tunnelling in the two biased states
def barriers(P):
    D = solve_capacitor(P, Vbi)["D"]
    return B1 + D * lam1 / eps0, B2 - D * lam2 / eps0


def log10_transmission(pair):
    z = (np.arange(2000) + 0.5) / 2000
    height = pair[0] + (pair[1] - pair[0]) * z
    assert height.min() > 0
    return -2 * d * np.mean(np.sqrt(2 * m_e * qe * height)) / hbar / np.log(10)


bar_p, bar_m = barriers(P_plus), barriers(P_minus)
carriers = [2 * eps0 * el[1] * el[2] / (3 * qe * el[0]**2) * 1e-6
            for el in (oxide, noble)]


def show(label, value, unit, fmt=".3f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


print("INPUTS (model values)")
show("film thickness d", d / nm, "nm", ".1f")
show("background permittivity", eps_b, "", ".0f")
show("zero-field polarization P0", P0 * 100, "uC/cm2", ".1f")
show("Landau a", a, "V m/C", ".3e")
show("Landau b", b, "V m5/C3", ".3e")
for name, el, n in (("electrode 1", oxide, carriers[0]),
                    ("electrode 2", noble, carriers[1])):
    print(f"{name}: l={el[0]/nm:.2f} nm, e={el[1]:.0f}, EF={el[2]:.1f} eV,"
          f" n={n:.1e} cm-3")
print(f"uncharged barriers B1, B2: {B1:.2f}, {B2:.2f} eV")
show("built-in potential Vbi", Vbi, "V", ".2f")
print("NO BUILT-IN POTENTIAL")
print(f"lambda1, lambda2, sum: {lam1/nm:.3f}, {lam2/nm:.3f}, {lam/nm:.3f} nm")
show("d + eps_b lambda", L / nm, "nm", ".2f")
show("reduced Landau a'", a_eff, "V m/C", ".3e")
show("remanent polarization Pr", Pr * 100, "uC/cm2", ".2f")
show("electrode charge D", plus["D"] * 100, "uC/cm2", ".2f")
show("film field at +Pr", plus["E"] / 1e8, "MV/cm")
print(f"drops in electrodes 1, 2: {D0*lam1/eps0:.3f}, {D0*lam2/eps0:.3f} V")
for name, s in (("+Pr", plus), ("-Pr", minus)):
    print(f"stored in electrodes 1, 2 at {name}: {s['W1']*1e3:.2f},"
          f" {s['W2']*1e3:.2f} mJ/m2")
print(f"G(+Pr), G(-Pr): {(landau(Pr)+plus['G'])*1e3:.2f},"
      f" {(landau(-Pr)+minus['G'])*1e3:.2f} mJ/m2")
show("mean barrier, +Pr minus -Pr", barrier_change, "eV")
print(f"loop switches at: {loop_free[0]:.3f}, {loop_free[1]:.3f} V")
show("formula Vc", Vc, "V")
print("WITH BUILT-IN POTENTIAL")
show("bias field Vbi/(d + eps_b lambda)", Vbi / L / 1e8, "MV/cm")
print(f"well polarizations: {P_plus*100:.2f}, {P_minus*100:.2f} uC/cm2")
print(f"well energies (+, -): {well[P_plus]*1e3:.2f},"
      f" {well[P_minus]*1e3:.2f} mJ/m2")
show("well difference (+ minus -)", well_difference * 1e3, "mJ/m2", ".2f")
show("formula -2 Pr Vbi d/(d+eps_b lambda)", simple_difference * 1e3,
     "mJ/m2", ".2f")
print(f"loop switches at: {loop_biased[0]:.3f}, {loop_biased[1]:.3f} V")
show("loop centre", (loop_biased[0] + loop_biased[1]) / 2, "V")
print(f"barriers 1, 2 in + well: {bar_p[0]:.3f}, {bar_p[1]:.3f} eV")
print(f"barriers 1, 2 in - well: {bar_m[0]:.3f}, {bar_m[1]:.3f} eV")
print("NEGLECTED EFFECTS")
show("nonlinear screening G(+Pr)-G(-Pr)", nl_diff * 1e3, "mJ/m2", ".2f")
show("its leading cubic law", cubic_law(Pr) * 1e3, "mJ/m2", ".2f")
show("equivalent opposing voltage", nl_voltage * 1e3, "mV", ".1f")
show("single-domain depolarization energy", single * 1e3, "mJ/m2", ".1f")
print(f"best stripes: {stripe[best]*1e3:.1f} mJ/m2 at width"
      f" {widths[best]/nm:.1f} nm")
show("bias gain of single domain Pr Vbi d/L", Pr * Vbi * d / L * 1e3,
     "mJ/m2", ".1f")
print(f"rough wall energy, in-plane permittivity: {wall_energy*1e3:.0f} mJ/m2,"
      f" {eps_inplane:.0f}")
show("largest film field in biased 2 V loop", loop_biased[2] / 1e8, "MV/cm", ".2f")
show("rough breakdown field", breakdown / 1e8, "MV/cm", ".1f")
print(f"log10 tunnelling (+, -), free mass: {log10_transmission(bar_p):.0f},"
      f" {log10_transmission(bar_m):.0f}")
show("area where well difference = kT at 300 K",
     kB * T / abs(well_difference) * 1e18, "nm2", ".4f")
print("all assertions hold")
```

It prints:

```
INPUTS (model values)
film thickness d: 10.0 nm
background permittivity: 10
zero-field polarization P0: 30.0 uC/cm2
Landau a: 1.500e+09 V m/C
Landau b: 1.667e+10 V m5/C3
electrode 1: l=0.10 nm, e=5, EF=1.0 eV, n=1.8e+22 cm-3
electrode 2: l=0.05 nm, e=5, EF=3.0 eV, n=2.2e+23 cm-3
uncharged barriers B1, B2: 1.00, 1.30 eV
built-in potential Vbi: 0.30 V
NO BUILT-IN POTENTIAL
lambda1, lambda2, sum: 0.020, 0.010, 0.030 nm
d + eps_b lambda: 10.30 nm
reduced Landau a': 1.171e+09 V m/C
remanent polarization Pr: 26.51 uC/cm2
electrode charge D: 25.74 uC/cm2
film field at +Pr: -0.872 MV/cm
drops in electrodes 1, 2: 0.581, 0.291 V
stored in electrodes 1, 2 at +Pr: 74.80, 37.40 mJ/m2
stored in electrodes 1, 2 at -Pr: 74.80, 37.40 mJ/m2
G(+Pr), G(-Pr): -205.70, -205.70 mJ/m2
mean barrier, +Pr minus -Pr: 0.291 eV
loop switches at: -1.232, 1.232 V
formula Vc: 1.231 V
WITH BUILT-IN POTENTIAL
bias field Vbi/(d + eps_b lambda): 0.291 MV/cm
well polarizations: 27.67, -25.16 uC/cm2
well energies (+, -): -285.03, -130.79 mJ/m2
well difference (+ minus -): -154.24 mJ/m2
formula -2 Pr Vbi d/(d+eps_b lambda): -154.41 mJ/m2
loop switches at: -1.532, 0.932 V
loop centre: -0.300 V
barriers 1, 2 in + well: 1.613, 0.994 eV
barriers 1, 2 in - well: 0.454, 1.573 eV
NEGLECTED EFFECTS
nonlinear screening G(+Pr)-G(-Pr): 4.59 mJ/m2
its leading cubic law: 4.43 mJ/m2
equivalent opposing voltage: 8.9 mV
single-domain depolarization energy: 115.6 mJ/m2
best stripes: 101.1 mJ/m2 at width 4.2 nm
bias gain of single domain Pr Vbi d/L: 77.2 mJ/m2
rough wall energy, in-plane permittivity: 10 mJ/m2, 100
largest film field in biased 2 V loop: 1.73 MV/cm
rough breakdown field: 4.0 MV/cm
log10 tunnelling (+, -), free mass: -51, -44
area where well difference = kT at 300 K: 0.0269 nm2
all assertions hold
```
